**Shell imbalance, spin–orbit splittings and NMR shift ranges**

The program examines $\sigma_p=-(2\alpha^2/3\Delta E)[\langle r^{-3}\rangle_pP_u+\langle r^{-3}\rangle_dD_u]$, where $\sigma_p$ is the paramagnetic shielding, $\alpha$ the fine-structure constant, $\Delta E$ a mean excitation energy, and $P_u$ and $D_u$ the p and d imbalances. It asserts that the imbalance formulas agree with explicit orbital sums and stay within the bounds 2 and 12 for random orbitals. The radial solver is checked against hydrogen-like results, and Dirac splittings in self-consistent atomic potentials are compared with the first-order spin–orbit expression. One screening number per shell reproduces the effective charges of the other atoms in its row within 2.7 percent. The extracted $\langle r^{-3}\rangle$ rises across every row treated; directly computed values rise from 3p to 4p to 5p, while fluorine and chlorine are nearly equal. For iodine, higher relativistic terms raise the extracted value by about 20 percent. Exchange-only local-density calculations in the def2-TZVP basis, with bond lengths set to 2.7, 3.8 and 4.3 bohr, give X⁻ minus X₂ shielding differences of 787, 576 and 1157 ppm for F, Cl and Br. These values depend on the basis and, for F₂ especially, on the bond length. The highest occupied level of each ion is positive in this approximation, so the reference X⁻ is a full shell held by the finite basis, not a converged free ion. The radius accounts for most of the increase from Cl to Br, but not for the decrease from F to Cl.

## Verification by program

```python
"""
Result under test: the one-centre, mean-energy paramagnetic shielding
    sigma_p = -(2 alpha^2 / (3 dE)) * (r3_p * P_u + r3_d * D_u)
with r3 = <r^-3> of the valence shell obtained from spin-orbit splittings:
    r3 = 2 * splitting / ((l + 1/2) * alpha^2 * (Z - s)).
P_u, D_u: p and d imbalance; dE: mean excitation energy; alpha: fine-structure
constant; Z: nuclear charge; s: screening number, one per shell.
Hartree atomic units. Atoms: spherical exchange-only local-density potential.
Splittings: Dirac levels in that same potential.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid
from pyscf import gto, dft

alpha = constants.fine_structure
light = 1.0 / alpha
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(4)


# ---------- imbalance of a shell ----------
def real_angular_momentum(l):
    """Lx, Ly, Lz in real orbitals, order: m=0, cos1, sin1, cos2, sin2."""
    m = np.arange(-l, l + 1)
    up = np.diag(np.sqrt(l * (l + 1) - m[:-1] * (m[:-1] + 1.0)), -1)
    ops = [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]
    U = np.zeros((2 * l + 1, 2 * l + 1), complex)
    U[0, l] = 1
    for k in range(1, l + 1):
        sign = (-1) ** k
        U[2 * k - 1, l + k], U[2 * k - 1, l - k] = sign, 1
        U[2 * k, l + k], U[2 * k, l - k] = -1j * sign, 1j
        U[2 * k - 1:2 * k + 1] /= np.sqrt(2)
    return [U.conj() @ op @ U.T for op in ops]


def imbalance(P, l):
    total = 0.0
    for L in real_angular_momentum(l):
        total += np.trace(P @ L @ L) - 0.5 * np.trace(P @ L @ P @ L)
    return 0.5 * total.real


def p_imbalance_elements(P):
    value = np.trace(P)
    for i in range(3):
        for j in range(i):
            value -= 0.5 * (P[i, i] * P[j, j] - P[i, j] ** 2)
    return value


for l in (1, 2):
    size = 2 * l + 1
    for trial in range(40):
        orbitals = np.linalg.qr(rng.normal(size=(size + 6, size + 6)))[0]
        nocc = rng.integers(1, size + 5)
        occ, vir = orbitals[:size, :nocc], orbitals[:size, nocc:]
        explicit = 0.0
        for L in real_angular_momentum(l):
            for i in range(nocc):
                for a in range(vir.shape[1]):
                    explicit += abs(vir[:, a] @ L @ occ[:, i]) ** 2
        P = 2 * occ @ occ.T
        # two spins, and the factor 1/2 in the definition of the imbalance
        assert abs(explicit - imbalance(P, l)) < 1e-10
        assert -1e-10 < explicit < (2 if l == 1 else 12) + 1e-10
        if l == 1:
            assert abs(explicit - p_imbalance_elements(P)) < 1e-10

for t, e in rng.uniform(0, 2, (10, 2)):
    populations = np.diag([e, t, t, e, t])
    formula = 6 * (t + e - t * e) + 1.5 * (2 * t - t * t)
    assert abs(imbalance(populations, 2) - formula) < 1e-10
p_max = imbalance(np.diag([0.0, 2.0, 2.0]), 1)
p_single = imbalance(np.diag([1.0, 2.0, 2.0]), 1)
p_uniform = imbalance(np.eye(3), 1)
d_max = imbalance(np.diag([0.0, 2.0, 2.0, 0.0, 2.0]), 2)
assert abs(p_max - 2) < 1e-10 and abs(d_max - 12) < 1e-10
assert abs(imbalance(2 * np.eye(3), 1)) < 1e-10
assert abs(imbalance(2 * np.eye(5), 2)) < 1e-10


# ---------- radial atom ----------
x = np.linspace(np.log(1e-8), np.log(60.0), 1150)
r = np.exp(x)
w = r * (x[1] - x[0])


class RadialBasis:
    """Even-tempered Gaussians for the radial function u = r R."""
    def __init__(self, l, Z):
        ratio, smallest = 2.3, 0.02
        count = int(np.ceil(np.log(500 * Z**2 / smallest) / np.log(ratio))) + 1
        a = smallest * ratio ** np.arange(count)[:, None]
        chi = r ** (l + 1) * np.exp(-a * r * r)
        chi /= np.sqrt((chi**2) @ w)[:, None]
        self.l, self.chi = l, chi
        self.slope = chi * ((l + 1) / r - 2 * a * r)
        self.S = (chi * w) @ chi.T
        self.T = 0.5 * ((self.slope * w) @ self.slope.T
                        + l * (l + 1) * (chi * w / r**2) @ chi.T)

    def schroedinger(self, v):
        energies, c = eigh(self.T + (self.chi * (w * v)) @ self.chi.T, self.S)
        return energies, c.T @ self.chi

    def dirac(self, v, kappa, c):
        small = self.slope + kappa * self.chi / r
        T = 0.5 * (small * w) @ small.T
        V = (self.chi * (w * v)) @ self.chi.T
        W = (small * (w * v)) @ small.T
        zero = np.zeros_like(T)
        A = np.block([[V, T], [T, W / (4 * c * c) - T]])
        B = np.block([[self.S, zero], [zero, T / (2 * c * c)]])
        scale = 1 / np.sqrt(np.diag(B))
        A, B = A * np.outer(scale, scale), B * np.outer(scale, scale)
        return eigh(A, B, eigvals_only=True)[len(T):]

    def splitting(self, v, index, c=light):
        upper = self.dirac(v, -(self.l + 1), c)[index]
        lower = self.dirac(v, self.l, c)[index]
        return upper - lower


# hydrogen-like 2p: known <r^-3> and exact Dirac splitting test the solver
Zh = 30
hyd = RadialBasis(1, Zh)
u_h = hyd.schroedinger(-Zh / r)[1][0]
assert abs((u_h**2 / r**3) @ w / (Zh**3 / 24) - 1) < 2e-3


def hydrogen_dirac(n, k):
    g = np.sqrt(k * k - (alpha * Zh) ** 2)
    return light**2 * (1 / np.sqrt(1 + (alpha * Zh / (n - k + g))**2) - 1)


exact_split = hydrogen_dirac(2, 2) - hydrogen_dirac(2, 1)
assert abs(hyd.splitting(-Zh / r, 0) / exact_split - 1) < 2e-3


def aufbau(Z):
    shells, left = {0: [], 1: [], 2: []}, Z
    for l in (0, 0, 1, 0, 1, 0, 2, 1, 0, 2, 1):
        if left > 0:
            shells[l].append(min(left, 4 * l + 2))
            left -= shells[l][-1]
    return shells


def solve_atom(Z, l):
    shells = aufbau(Z)
    bases = {k: RadialBasis(k, Z) for k in shells if shells[k]}
    v = -(1 + (Z - 1) / (1 + 1.1 * Z ** (1 / 3) * r) ** 2) / r
    change = 1.0
    for cycle in range(400):
        n = np.zeros_like(r)
        for k, basis in bases.items():
            u = basis.schroedinger(v)[1]
            for i, electrons in enumerate(shells[k]):
                n += electrons * u[i] ** 2
        inside = cumulative_trapezoid(n * r, x, initial=0)
        outer = cumulative_trapezoid(n, x, initial=0)
        exchange = -(3 * n / (4 * np.pi**2 * r * r)) ** (1 / 3)
        new = (inside - Z) / r + outer[-1] - outer + exchange
        change = np.max(np.abs(r * (new - v)))
        if change < 1e-6:
            break
        v = v + 0.3 * (new - v)
    assert change < 1e-6, (Z, change)
    index = len(shells[l]) - 1
    u = bases[l].schroedinger(v)[1][index]
    force = (np.gradient(r * v, x) - r * v) / r**2
    r3 = (u * u / r**3) @ w
    force_average = (u * u * force / r) @ w
    cumulative = np.cumsum(u * u / r**3 * w) / r3
    return dict(Z=Z, l=l, r3=r3, zso=force_average / r3,
                zeta=0.5 * alpha**2 * force_average,
                split=bases[l].splitting(v, index),
                r90=np.interp(0.9, cumulative, r), rmean=(u * u * r) @ w,
                basis=bases[l], v=v, index=index)


rows = {"2p": ["B", "C", "N", "O", "F"],
        "3p": ["Al", "Si", "P", "S", "Cl"],
        "4p": ["Ga", "Ge", "As", "Se", "Br"],
        "5p": ["In", "Sn", "Sb", "Te", "I"],
        "3d": ["V", "Cr", "Co"], "4d": ["Nb", "Mo", "Rh"]}
reference = {"2p": "N", "3p": "P", "4p": "As", "5p": "Sb",
             "3d": "Cr", "4d": "Mo"}
atoms, screening = {}, {}
for shell, names in rows.items():
    l = 1 if shell[1] == "p" else 2
    for name in names:
        atoms[name] = solve_atom(gto.charge(name), l)
    ref = atoms[reference[shell]]
    screening[shell] = ref["Z"] - ref["zso"]
    for name in names:
        a = atoms[name]
        charge = a["Z"] - screening[shell]
        a["extracted"] = 2 * a["split"] / ((l + 0.5) * alpha**2 * charge)
        a["rel"] = a["split"] / ((l + 0.5) * a["zeta"])
        a["transfer"] = a["zso"] / charge
        assert abs(a["transfer"] - 1) < 0.15, (name, a["transfer"])
        # neglected relativistic terms are of relative order (alpha Z)^2
        assert abs(a["rel"] - 1) < 0.01 + 2.5 * (alpha * a["Z"])**2, name
        dE, most = (0.3, p_max) if l == 1 else (0.1, d_max)
        a["span"] = 2e6 * alpha**2 * a["extracted"] * most / (3 * dE)
    for left, right in zip(names[:-1], names[1:]):
        assert atoms[right]["extracted"] > atoms[left]["extracted"]
        assert atoms[right]["r3"] > atoms[left]["r3"]
for three, four, five in zip(rows["3p"], rows["4p"], rows["5p"]):
    assert atoms[three]["r3"] < atoms[four]["r3"] < atoms[five]["r3"]

# raising the speed of light must recover the first-order splitting
slow_limit = {}
for name in ("I", "Rh"):
    a = atoms[name]
    s4 = 16 * a["basis"].splitting(a["v"], a["index"], 4 * light)
    slow_limit[name] = s4 / ((a["l"] + 0.5) * a["zeta"])
    assert abs(slow_limit[name] - 1) < 0.025, (name, slow_limit[name])
for name in ("Cl", "Br", "I"):
    assert atoms[name]["r90"] < 0.5 * atoms[name]["rmean"]


# ---------- molecules: orbital sum without a common excitation energy ----------
def shielding(symbol, distance=None):
    geometry = [(symbol, (0, 0, 0))]
    if distance:
        geometry.append((symbol, (0, 0, distance)))
    mol = gto.M(atom=geometry, unit="Bohr", basis="def2-tzvp",
                charge=0 if distance else -1, verbose=0)
    mf = dft.RKS(mol).density_fit()
    mf.xc = "lda,"
    mf.grids.level = 3
    mf.kernel()
    assert mf.converged
    points, weights = mf.grids.coords, mf.grids.weights
    ao = dft.numint.eval_ao(mol, points, deriv=1)
    occupied = mf.mo_occ > 0
    Co, Cv = mf.mo_coeff[:, occupied], mf.mo_coeff[:, ~occupied]
    phi = ao[0] @ Co
    grad = [ao[k] @ Co for k in (1, 2, 3)]
    virtual = (ao[0] @ Cv) * weights[:, None]
    gaps = mf.mo_energy[~occupied][:, None] - mf.mo_energy[occupied][None]
    density = 2 * np.sum(phi**2, axis=1)
    r_cubed = np.linalg.norm(points, axis=1) ** 3

    def rotation(origin, k, factor):
        i, j = (k + 1) % 3, (k + 2) % 3
        R = (points - origin) * factor[:, None]
        return virtual.T @ (R[:, i, None] * grad[j] - R[:, j, None] * grad[i])

    nuclear = [rotation(np.zeros(3), k, 1 / r_cubed) for k in range(3)]
    results = []
    for z in (0.0, (distance or 0.0) / 2):
        origin = np.array([0, 0, z])
        para = 0.0
        for k in range(3):
            magnetic = rotation(origin, k, np.ones(len(points)))
            para -= 2 * alpha**2 / 3 * np.sum(magnetic * nuclear[k] / gaps)
        product = np.sum((points - origin) * points, axis=1) / r_cubed
        dia = alpha**2 / 3 * np.sum(weights * density * product)
        results.append((1e6 * dia, 1e6 * para))
    return results, gaps.min()


molecules = {}
for symbol, distance in (("F", 2.7), ("Cl", 3.8), ("Br", 4.3)):
    ion = shielding(symbol)[0][0]
    assert abs(ion[1]) < 1.0      # a full shell has no paramagnetic term
    pair, gap = shielding(symbol, distance)
    difference = sum(ion) - sum(pair[0])
    assert difference > 0
    effective = (2e6 * alpha**2 * atoms[symbol]["extracted"] * p_single
                 / (3 * difference))
    molecules[symbol] = dict(R=distance, ion=sum(ion), pair=sum(pair[0]),
                             diff=difference, dE=effective, gap=gap,
                             gauge=sum(pair[1]) - sum(pair[0]))
range_ratio = molecules["Br"]["diff"] / molecules["Cl"]["diff"]
r3_ratio = atoms["Br"]["extracted"] / atoms["Cl"]["extracted"]
assert range_ratio > 1
r3_share = np.log(r3_ratio) / np.log(range_ratio)
assert r3_share > 0.5


# ---------- printed numbers ----------
print(f"alpha^2 = {alpha**2:.6e} (no unit); 1 hartree = {hartree_ev:.4f} eV")
print(f"P_u: max {p_max:.2f}, pops 2,2,1 {p_single:.2f}, "
      f"pops 1,1,1 {p_uniform:.2f}; D_u max {d_max:.2f}")
print("model dE: p 0.3 hartree, d 0.1 hartree; span at maximum imbalance")
print("atom Z | splitting 1e-3 hartree | r3 extracted, direct bohr^-3 | span ppm")
for shell, names in rows.items():
    print(f"{shell}: screening s = {screening[shell]:.3f} "
          f"from {reference[shell]}")
    for name in names:
        a = atoms[name]
        print(f"{name:2s} {a['Z']:2d} | {1e3*a['split']:.4f} | "
              f"{a['extracted']:.3f}, {a['r3']:.3f} | {a['span']:.0f}")
for name in ("F", "Cl", "Br", "I", "Rh"):
    a = atoms[name]
    print(f"{name}: Dirac/first-order splitting {a['rel']:.4f}; "
          f"r90 {a['r90']:.3f}, mean r {a['rmean']:.3f} bohr")
worst = max(atoms, key=lambda k: abs(atoms[k]["transfer"] - 1))
print(f"largest error from fixed s: {worst}, "
      f"{100*(atoms[worst]['transfer']-1):.2f} percent")
print(f"Dirac/first-order at 4c: I {slow_limit['I']:.4f}, "
      f"Rh {slow_limit['Rh']:.4f}")
for name, q in molecules.items():
    print(f"{name}2, R={q['R']:.1f} bohr: sigma ion {q['ion']:.1f}, "
          f"molecule {q['pair']:.1f}, difference {q['diff']:.1f} ppm")
    print(f"  effective dE {q['dE']:.4f}, orbital gap {q['gap']:.4f} hartree; "
          f"gauge change {q['gauge']:.1f} ppm")
print(f"Br/Cl ratios: shielding difference {range_ratio:.3f}, r3 {r3_ratio:.3f}")
print(f"share of the Br/Cl log ratio due to r3: {r3_share:.3f}")
print("done: every assertion held")
```

It prints:

```
alpha^2 = 5.325135e-05 (no unit); 1 hartree = 27.2114 eV
P_u: max 2.00, pops 2,2,1 1.00, pops 1,1,1 1.50; D_u max 12.00
model dE: p 0.3 hartree, d 0.1 hartree; span at maximum imbalance
atom Z | splitting 1e-3 hartree | r3 extracted, direct bohr^-3 | span ppm
2p: screening s = 1.369 from N
B   5 | 0.1152 | 0.794, 0.773 | 188
C   6 | 0.3167 | 1.712, 1.689 | 405
N   7 | 0.6973 | 3.101, 3.093 | 734
O   8 | 1.3378 | 5.051, 5.082 | 1196
F   9 | 2.3336 | 7.657, 7.753 | 1812
3p: screening s = 1.777 from P
Al 13 | 0.5773 | 1.288, 1.277 | 305
Si 14 | 1.1550 | 2.366, 2.341 | 560
P  15 | 1.9849 | 3.758, 3.712 | 890
S  16 | 3.1226 | 5.497, 5.421 | 1301
Cl 17 | 4.6307 | 7.617, 7.501 | 1803
4p: screening s = 2.151 from As
Ga 31 | 4.2408 | 3.681, 3.445 | 871
Ge 32 | 7.0370 | 5.903, 5.517 | 1397
As 33 | 10.4022 | 8.443, 7.869 | 1998
Se 34 | 14.4048 | 11.325, 10.517 | 2680
Br 35 | 19.1122 | 14.568, 13.477 | 3448
5p: screening s = 2.266 from Sb
In 49 | 11.6997 | 6.268, 5.226 | 1484
Sn 50 | 17.6757 | 9.272, 7.765 | 2194
Sb 51 | 24.4031 | 12.538, 10.497 | 2967
Te 52 | 31.9815 | 16.101, 13.443 | 3811
I  53 | 40.4931 | 19.984, 16.618 | 4730
3d: screening s = 8.701 from Cr
V  23 | 2.4591 | 2.584, 2.555 | 11006
Cr 24 | 3.3564 | 3.296, 3.260 | 14040
Co 27 | 7.2529 | 5.954, 5.914 | 25366
4d: screening s = 9.905 from Mo
Nb 41 | 6.8545 | 3.312, 3.193 | 14108
Mo 42 | 8.9010 | 4.166, 4.007 | 17749
Rh 45 | 16.6809 | 7.141, 6.825 | 30420
F: Dirac/first-order splitting 1.0047; r90 0.626, mean r 1.116 bohr
Cl: Dirac/first-order splitting 1.0166; r90 0.266, mean r 1.867 bohr
Br: Dirac/first-order splitting 1.0804; r90 0.111, mean r 2.135 bohr
I: Dirac/first-order splitting 1.2021; r90 0.068, mean r 2.519 bohr
Rh: Dirac/first-order splitting 1.0449; r90 0.355, mean r 1.502 bohr
largest error from fixed s: B, 2.68 percent
Dirac/first-order at 4c: I 1.0111, Rh 1.0028
F2, R=2.7 bohr: sigma ion 478.5, molecule -308.1, difference 786.6 ppm
  effective dE 0.3456, orbital gap 0.1180 hartree; gauge change -4.9 ppm
Cl2, R=3.8 bohr: sigma ion 1148.5, molecule 572.4, difference 576.1 ppm
  effective dE 0.4694, orbital gap 0.1038 hartree; gauge change 12.4 ppm
Br2, R=4.3 bohr: sigma ion 3124.0, molecule 1967.3, difference 1156.8 ppm
  effective dE 0.4471, orbital gap 0.0837 hartree; gauge change -92.5 ppm
Br/Cl ratios: shielding difference 2.008, r3 1.913
share of the Br/Cl log ratio due to r3: 0.930
done: every assertion held
```
